# Vapour growth rate from film transport and surface reaction in series: a program that tests the result

```python
# Result under test: diffusion through a gas film in series with a first-order
# surface reaction gives F = Cg*h*ks/(h+ks), with h = D/delta and
# ks = k0*exp(-Ea/(kB*T)). For constant h < k0 the two coefficients are equal
# at Tstar = Ea/(kB*log(k0/h)).
# F: flux to surface; Cg: gas concentration; D: diffusion coefficient;
# delta: film thickness; k0, Ea: reaction prefactor and activation energy.
# Lengths are in cm, times in s, energies in eV, temperatures in K.
# Parameters are round model values, not measured properties of an oxide.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq

kB = const.k / const.e
D = 0.5
delta = 0.5
h = D / delta
k0 = 5000.0
Ea = 0.65
T_ref = 900.0
p_total = 760.0
p_precursor = 3e-4
sites = 1e15
spacing_nm = 0.65
mass_u = 250.0
power = 1.75
wafer_length = 5.0
channel_height = 3.0
Cg = p_precursor * const.torr / (const.k * T_ref) * 1e-6


def reaction(T):
    return k0 * np.exp(-Ea / (kB * T))


def series_flux(T):
    k = reaction(T)
    return Cg * h * k / (h + k)


def march_diffusion(k, depth, initial, duration, steps, cells):
    """Wall flux divided by Cg, from implicit finite-volume diffusion.

    The far boundary is held at Cg; the wall consumes k*C.
    """
    dz = depth / cells
    dt = duration / steps
    r = D * dt / dz**2
    bands = np.zeros((3, cells))
    bands[0, 1] = -2 * r
    bands[0, 2:] = -r
    bands[1, :] = 1 + 2 * r
    bands[1, 0] += 2 * k * dt / dz
    bands[2, :-1] = -r
    c = np.full(cells, float(initial))
    flux = np.empty(steps)
    for i in range(steps):
        rhs = c.copy()
        rhs[-1] += r
        c = solve_banded((1, 1), bands, rhs, check_finite=False)
        flux[i] = k * c[0]
    return flux


def film_flux(T):
    history = march_diffusion(reaction(T), delta, 0.0, 5.0, 1000, 100)
    return Cg * history[-1], history


# Crossing temperature and width: formulas against root finding.
Tstar = Ea / (kB * np.log(k0 / h))
T_root = brentq(lambda T: reaction(T) - h, 300, 3000)
assert abs(Tstar - T_root) < 1e-6
T_width = []
for ratio in (0.1, 10.0):
    T_formula = 1 / (1 / Tstar - kB * np.log(ratio) / Ea)
    T_numeric = brentq(lambda T: reaction(T) / h - ratio, 300, 3000)
    assert abs(T_formula - T_numeric) < 1e-6
    T_width.append(T_numeric)

# Sensitivity of the crossing to the transport coefficient.
step = 1e-3
T_plus = brentq(lambda T: reaction(T) - h * np.exp(step), 300, 3000)
T_minus = brentq(lambda T: reaction(T) - h * np.exp(-step), 300, 3000)
slope = kB * Tstar**2 / Ea
assert abs((T_plus - T_minus) / (2 * step) / slope - 1) < 1e-4
T_double = brentq(lambda T: reaction(T) - 2 * h, 300, 3000)

# Film flux and apparent energy from the time-dependent diffusion problem.
table = []
for T in (700.0, 800.0, Tstar, 1000.0, 1200.0):
    flux, history = film_flux(T)
    assert abs(flux / series_flux(T) - 1) < 1e-7
    hot, cold = film_flux(T + 1)[0], film_flux(T - 1)[0]
    E_numeric = -kB * np.log(hot / cold) / (1 / (T + 1) - 1 / (T - 1))
    E_formula = Ea * h / (h + reaction(T))
    assert abs(E_numeric / E_formula - 1) < 1e-3
    table.append((T, reaction(T), flux * 60 / sites, E_numeric))
    if T == Tstar:
        flux_star = flux
        t99 = (np.argmax(history >= 0.99 * history[-1]) + 1) * 5.0 / 1000
assert abs(flux_star / (h * Cg / 2) - 1) < 1e-7
time_layer = sites / flux_star
assert t99 < 0.01 * time_layer
surface_fraction = flux_star / (reaction(Tstar) * Cg)


# Fixed pressures: h and gas concentration vary with temperature.
def h_hot(T):
    return h * (T / T_ref)**power


def fixed_pressure_flux(T):
    k, transport = reaction(T), h_hot(T)
    return Cg * T_ref / T * transport * k / (transport + k)


T_variable = brentq(lambda T: reaction(T) - h_hot(T), 300, 3000)
hot, cold = T_variable + 0.5, T_variable - 0.5
E_variable = -kB * np.log(fixed_pressure_flux(hot) /
                          fixed_pressure_flux(cold)) / (1 / hot - 1 / cold)
k, transport = reaction(T_variable), h_hot(T_variable)
E_expected = ((Ea * transport + power * kB * T_variable * k) /
              (transport + k) - kB * T_variable)
assert abs(E_variable / E_expected - 1) < 1e-4
pressure_ratios = [fixed_pressure_flux(T) / series_flux(T)
                   for T in (700.0, 1200.0)]

# Random site blocking: integrate the coverage equation to the derived time.
theta_end = 0.9
k = reaction(Tstar)
time_blocked = sites / Cg * (theta_end / h - np.log(1 - theta_end) / k)


def coverage_rate(t, theta):
    free_rate = k * (1 - theta)
    return Cg / sites * h * free_rate / (h + free_rate)


solution = solve_ivp(coverage_rate, (0, time_blocked), [0.0],
                     rtol=1e-9, atol=1e-11)
assert solution.success and abs(solution.y[0, -1] - theta_end) < 1e-6
time_unblocked = theta_end * time_layer

# Developing layer in uniform flow. The speed is chosen so that a perfectly
# absorbing wall has the same mean transport coefficient as the fixed film.
speed = np.pi * wafer_length * h**2 / (4 * D)
transit = wafer_length / speed
absorbing = march_diffusion(1e6, channel_height, 1.0, transit, 4000, 600)
assert abs(absorbing.mean() / h - 1) < 5e-3
developing = march_diffusion(k, channel_height, 1.0, transit, 4000, 600)
flow_ratio = developing.mean() * Cg / flux_star
edge_ratio = developing[-1] * Cg / flux_star
depletion = developing.mean() * wafer_length / (speed * channel_height)

# Gas-kinetic checks.
mean_speed = 100 * np.sqrt(8 * const.k * Tstar /
                          (np.pi * mass_u * const.atomic_mass))
ceiling = mean_speed / 4
free_path = 3 * D / mean_speed
assert k0 < ceiling
assert free_path < 1e-2 * delta

print("INPUTS (round model values)")
print(f"diffusion coefficient D = {D:.2f} cm2/s")
print(f"film thickness delta = {delta:.2f} cm")
print(f"reaction prefactor k0 = {k0:.0f} cm/s")
print(f"activation energy Ea = {Ea:.2f} eV")
print(f"reference temperature = {T_ref:.0f} K")
print(f"total pressure = {p_total:.0f} Torr")
print(f"precursor pressure = {p_precursor:.1e} Torr")
print(f"metal atoms per layer Ns = {sites:.1e} cm^-2")
print(f"layer spacing = {spacing_nm:.2f} nm")
print(f"precursor mass = {mass_u:.0f} u")
print("CROSSOVER")
print(f"transport coefficient h = {h:.3f} cm/s")
print(f"gas concentration Cg = {Cg:.3e} cm^-3")
print(f"ln(k0/h) = {np.log(k0 / h):.4f}")
print(f"Tstar = {Tstar:.1f} K = {Tstar - const.zero_Celsius:.1f} C")
print(f"Cs/Cg at Tstar = {surface_fraction:.4f}")
print(f"flux at Tstar = {flux_star:.3e} cm^-2 s^-1")
print(f"thickness rate at Tstar = "
      f"{spacing_nm * flux_star * 60 / sites:.4f} nm/min")
print(f"time per layer at constant rate = {time_layer:.0f} s")
print(f"T at ks/h=0.1: {T_width[0]:.1f} K")
print(f"T at ks/h=10: {T_width[1]:.1f} K")
print(f"dTstar/dln(h) = {slope:.1f} K")
print(f"Tstar if h is doubled = {T_double:.1f} K")
print("T (K), ks (cm/s), rate (layers/min), apparent energy (eV)")
for T, coefficient, rate, energy in table:
    print(f"{T:.1f}, {coefficient:.4f}, {rate:.5f}, {energy:.4f}")
print("NEGLECTED EFFECTS")
print(f"exponent of T in h at fixed pressure = {power:.2f}")
print(f"crossing with h(T) = {T_variable:.1f} K")
print(f"apparent energy there, fixed pressures = {E_variable:.4f} eV")
print(f"fixed-pressure/basic rate, 700 K = {pressure_ratios[0]:.3f}")
print(f"fixed-pressure/basic rate, 1200 K = {pressure_ratios[1]:.3f}")
print(f"time to coverage {theta_end:.1f}, no blocking = "
      f"{time_unblocked:.0f} s")
print(f"same coverage with site blocking = {time_blocked:.0f} s")
print(f"blocking time ratio = {time_blocked / time_unblocked:.3f}")
print(f"wafer length = {wafer_length:.1f} cm")
print(f"channel height = {channel_height:.1f} cm")
print(f"matched uniform gas speed = {speed:.2f} cm/s")
print(f"developing/fixed film mean flux = {flow_ratio:.3f}")
print(f"trailing-edge/fixed film flux = {edge_ratio:.3f}")
print(f"precursor consumed over wafer = {100 * depletion:.1f} %")
print(f"film time to 99% steady flux (coarse time step) = {t99:.2f} s")
print(f"precursor mole fraction = {p_precursor / p_total:.2e}")
print(f"mean free path, overestimated for a heavy molecule = {free_path * 1e7:.0f} nm")
print(f"one quarter of the mean molecular speed = {ceiling:.0f} cm/s")
print("success")
```

Output:

```
INPUTS (round model values)
diffusion coefficient D = 0.50 cm2/s
film thickness delta = 0.50 cm
reaction prefactor k0 = 5000 cm/s
activation energy Ea = 0.65 eV
reference temperature = 900 K
total pressure = 760 Torr
precursor pressure = 3.0e-04 Torr
metal atoms per layer Ns = 1.0e+15 cm^-2
layer spacing = 0.65 nm
precursor mass = 250 u
CROSSOVER
transport coefficient h = 1.000 cm/s
gas concentration Cg = 3.219e+12 cm^-3
ln(k0/h) = 8.5172
Tstar = 885.6 K = 612.5 C
Cs/Cg at Tstar = 0.5000
flux at Tstar = 1.609e+12 cm^-2 s^-1
thickness rate at Tstar = 0.0628 nm/min
time per layer at constant rate = 621 s
T at ks/h=0.1: 697.1 K
T at ks/h=10: 1213.7 K
dTstar/dln(h) = 104.0 K
Tstar if h is doubled = 964.1 K
T (K), ks (cm/s), rate (layers/min), apparent energy (eV)
700.0, 0.1045, 0.01827, 0.5885
800.0, 0.4019, 0.05537, 0.4636
885.6, 1.0000, 0.09656, 0.3250
1000.0, 2.6492, 0.14021, 0.1781
1200.0, 9.3130, 0.17440, 0.0630
NEGLECTED EFFECTS
exponent of T in h at fixed pressure = 1.75
crossing with h(T) = 881.9 K
apparent energy there, fixed pressures = 0.3155 eV
fixed-pressure/basic rate, 700 K = 1.222
fixed-pressure/basic rate, 1200 K = 1.167
time to coverage 0.9, no blocking = 559 s
same coverage with site blocking = 995 s
blocking time ratio = 1.779
wafer length = 5.0 cm
channel height = 3.0 cm
matched uniform gas speed = 7.85 cm/s
developing/fixed film mean flux = 1.049
trailing-edge/fixed film flux = 0.790
precursor consumed over wafer = 11.1 %
film time to 99% steady flux (coarse time step) = 0.62 s
precursor mole fraction = 3.95e-07
mean free path, overestimated for a heavy molecule = 548 nm
one quarter of the mean molecular speed = 6847 cm/s
success
```
